# Locked-running bistability at weak friction

A weakly damped particle in a tilted periodic potential can rest in a well or run down the tilt at the same force. Three forces organise this behaviour:

- $F_1$, above which a running state exists;
- $F_2$, at which the low-temperature stationary population switches from locked to running;
- $F_c$, above which no locked state exists.

This page derives all three and evaluates them for a model adsorbate on a vibrating electrode.

## Premises and conventions

The particle has mass $m$, position $x$ and momentum $p$. It moves in

$$V(x)=-V_0\cos\frac{2\pi x}{L},\qquad V_0>0,$$

under a constant force $F>0$. The friction force is $-\gamma p$, so $\gamma$ is a rate. With $\beta=1/(k_BT)$ and a Wiener process $B_t$, the equations of motion are

$$dx=\frac pm\,dt,\qquad dp=\left(F-V'(x)-\gamma p\right)dt+\sqrt{2m\gamma k_BT}\,dB_t .$$

The energy $E=p^2/(2m)+V(x)$ leaves out the tilt. The well bottom is at $E=-V_0$ and the barrier top at $E_b=V_0$, so the barrier height is $2V_0$. Positions are folded into one period when populations are counted.

The limit of weak friction is $\gamma\to0$ at fixed $F/\gamma$ and fixed $T$. The work $FL$ and the friction loss per period then both vanish in proportion to $\gamma$, and $E$ changes slowly compared with the motion along an orbit. The limit $T\to0$ is taken afterwards.

For $E>E_b$ the action per period and its derivative are

$$S(E)=\int_0^L\sqrt{2m\,(E-V(x))}\,dx,\qquad S'(E)=\int_0^L\frac{m\,dx}{\sqrt{2m\,(E-V(x))}}=\tau(E),$$

where $\tau$ is the time needed to cross one period. Hence $S$ increases with $E$, and it grows without bound.

## Step 1: energy balance gives the running state

Follow a particle running to the right from one barrier top to the next. The force does work $FL$. Friction removes $\int\gamma p\,dx$, which to first order in $\gamma$ is evaluated on the undamped orbit and equals $\gamma S(E)$. Without noise, the energies at successive barrier tops obey

$$E_{n+1}=E_n+FL-\gamma S(E_n).$$

A running state is a fixed point $E_*$ of this map:

$$S(E_*)=\frac{FL}{\gamma}.$$

Since $S$ increases from $S(E_b)$ to infinity, there is exactly one solution above the barrier if $FL/\gamma>S(E_b)$, and none if $FL/\gamma<S(E_b)$. The threshold is

$$F_1=\frac{\gamma S(E_b)}{L}.$$

Below $F_1$ a runner loses at least $\gamma S(E_b)-FL>0$ in each period, so it is trapped after a finite number of periods.

Above $F_1$ a small deviation from $E_*$ is multiplied by $1-\gamma S'(E_*)$ in each period. This factor lies between 0 and 1 at small $\gamma$, so the state is stable. One period lasts $\tau=S'(E_*)$, so the energy deviation decays at the rate $\gamma$.

**The cosine potential.** At the barrier energy,

$$S(E_b)=\int_0^L\sqrt{2mV_0\left(1+\cos\frac{2\pi x}{L}\right)}\,dx
=2\sqrt{mV_0}\int_0^L\left|\cos\frac{\pi x}{L}\right|dx=\frac{4L}{\pi}\sqrt{mV_0},$$

because $1+\cos2a=2\cos^2a$. Therefore

$$\boxed{F_1=\frac4\pi\,\gamma\sqrt{mV_0}}$$

## Step 2: the window of bistability

A locked state is a minimum of $V(x)-Fx$. Setting the slope to zero gives

$$\sin\frac{2\pi x}{L}=\frac{F}{F_c},\qquad F_c=\frac{2\pi V_0}{L}.$$

For $F<F_c$ one of the two solutions per period has positive curvature, and friction makes it a stable rest state. For $F>F_c$ there is no solution.

The running state persists throughout $F_1<F<F_c$, also where $F$ is no longer proportional to $\gamma$. To see this, write the noiseless motion of a runner in terms of its kinetic energy $K(x)$:

$$\frac{dK}{dx}=F-V'(x)-\gamma\sqrt{2mK}.$$

1. Choose a force $F'$ between $F_1$ and $F$ at which Step 1 supplies a periodic solution $K_1(x)>0$.
2. At the larger force $F$, a solution that starts at or above $K_1(0)$ stays at or above $K_1(x)$, because its slope is larger wherever the two curves touch.
3. For $K$ above $(F+\max|V'|)^2/(2m\gamma^2)$ the right-hand side is negative, so $K$ is also bounded from above.
4. The map from $K(0)$ to $K(L)$ is continuous and takes a closed interval into itself, so it has a fixed point. This is a running state.
5. The difference of two running solutions decreases in size along $x$, since $-\gamma\sqrt{2mK}$ decreases with $K$. The running state is therefore stable.

Locked and running states thus coexist for $F_1<F<F_c$. With the frequency at the well bottom and the quality factor

$$\omega_0=\frac{2\pi}{L}\sqrt{\frac{V_0}{m}},\qquad Q=\frac{\omega_0}{\gamma},$$

the ratio of the two limits is

$$\frac{F_1}{F_c}=\frac{4}{\pi}\,\frac{\gamma L}{2\pi}\sqrt{\frac{m}{V_0}}=\frac{4}{\pi Q}.$$

In terms of $\theta=2\pi x/L$ the noiseless equation of motion reads

$$\frac{\ddot\theta}{\omega_0^2}+\frac{\dot\theta}{Q\omega_0}+\sin\theta=\frac{F}{F_c}.$$

The phase of a resistively and capacitively shunted Josephson junction obeys the same equation, with $F/F_c$ replaced by the current ratio $I/I_c$. Its retrapping current at weak damping is therefore $I_r/I_c=4/(\pi Q)$.

## Step 3: diffusion in energy

Noise causes transitions between the two states. Itô's rule applied to $E(x,p)$ gives

$$dE=\left(\frac{Fp}{m}-\frac{\gamma p^2}{m}+\gamma k_BT\right)dt+\frac pm\sqrt{2m\gamma k_BT}\,dB_t .$$

The term $\gamma k_BT$ comes from the second derivative $\partial^2E/\partial p^2=1/m$.

Now average over one period of a right-running orbit. Since $\int(p/m)\,dt=L$ and $\int(p^2/m)\,dt=\int p\,dx=S$, the drift $A$ and the diffusion coefficient $D$ in energy are

$$A(E)=\frac{FL-\gamma S}{S'}+\gamma k_BT,\qquad D(E)=\gamma k_BT\,\frac{S}{S'} .$$

Let $f(E)$ be the density in phase space. The phase-space area per period between $E$ and $E+dE$ is $S'dE$, so the density in energy is $\rho=S'f$. The probability flux towards higher energy is

$$J=A\rho-\frac{d(D\rho)}{dE}
=(FL-\gamma S)f+\gamma k_BT\,S'f-\gamma k_BT\,(Sf)' .$$

The two terms containing $S'f$ cancel, which leaves

$$J=(FL-\gamma S)\,f-\gamma k_BT\,S\,\frac{df}{dE}.$$

In the stationary state $J$ does not depend on $E$ within this region. No probability enters or leaves at infinite energy, so $J=0$ and

$$f\propto e^{-\beta W},\qquad \boxed{\frac{dW}{dE}=1-\frac{FL}{\gamma S(E)}}\qquad\text{(right-running)}.$$

The other two regions follow in the same way:

- **Left-running:** the work per period is $-FL$, so $dW/dE=1+FL/(\gamma S)$.
- **Locked:** the orbit is closed, so the force does no net work. With the action of the closed orbit in place of $S$, and no flux through the well bottom, the result is $dW/dE=1$.

The three regions meet at the separatrix $E=E_b$. The phase-space density is taken as continuous there in the weak-friction limit, which fixes the relative constants. With $W=E$ in the well, the right-running branch is

$$W(E)=E_b+\int_{E_b}^{E}\left(1-\frac{FL}{\gamma S(E')}\right)dE' .$$

**Check with a flat potential.** For $V=0$ the action is $S=L\sqrt{2mE}=Lp$. Integration then gives $W=(p-F/\gamma)^2/(2m)$ up to a constant. This is a Maxwell distribution centred on the drift momentum $F/\gamma$, as the linear equation for $p$ requires.

## Step 4: populations at low temperature

For $F>F_1$ the function $W$ has two minima. One is the well bottom, where $W=-V_0$. The other lies on the right-running branch at $S(E_*)=FL/\gamma$, which is the running state of Step 1. Their difference is

$$\Delta W(F)=W(E_*)-W(-V_0)=2V_0-\int_{E_b}^{E_*}\left(\frac{FL}{\gamma S(E)}-1\right)dE .$$

**Locked weight.** Near the well bottom the potential is harmonic. The Gaussian integral of $e^{-\beta E}$ over $x$ and $p$ gives

$$Z_{\rm lock}\simeq\frac{2\pi k_BT}{\omega_0}\,e^{\beta V_0}.$$

**Running weight.** At $E_*$ the curvature is

$$W''(E_*)=\frac{FL\,S'(E_*)}{\gamma S(E_*)^2}=\frac{S'(E_*)}{S(E_*)} .$$

Including the area factor $S'(E_*)$, the Gaussian integral over $E$ gives

$$Z_{\rm run}\simeq S'(E_*)\sqrt{\frac{2\pi k_BT\,S(E_*)}{S'(E_*)}}\;e^{-\beta W(E_*)}
=\sqrt{2\pi k_BT\,S(E_*)S'(E_*)}\;e^{-\beta W(E_*)} .$$

Left-runners have their largest density at the separatrix. Their weight relative to the locked state carries the factor $e^{-2\beta V_0}$, so it vanishes as $T\to0$. The leading population ratio is

$$\frac{P_{\rm run}}{P_{\rm lock}}\simeq\omega_0\sqrt{\frac{S(E_*)S'(E_*)}{2\pi k_BT}}\;e^{-\beta\Delta W(F)} .$$

The prefactor varies as a power of $T$, so the sign of $\Delta W$ decides the limit $T\to0$. The ratio tends to zero for $\Delta W>0$ and to infinity for $\Delta W<0$.

## Step 5: the switching force

The switching force is defined by $\Delta W(F_2)=0$. To show that it is unique, differentiate $\Delta W$. The moving limit $E_*$ contributes nothing, because the integrand vanishes there:

$$\frac{d\Delta W}{dF}=-\frac L\gamma\int_{E_b}^{E_*}\frac{dE}{S(E)}<0\qquad(F>F_1).$$

At $F_1$ the integral is empty and $\Delta W=2V_0>0$. As $F$ grows, $E_*$ grows and the slope becomes steeper, so $\Delta W$ falls without bound. It crosses zero once.

For the cosine, introduce the scaled quantities

$$\varepsilon=\frac E{V_0},\qquad s(\varepsilon)=\frac{S}{L\sqrt{mV_0}},\qquad \phi=\frac{F}{\gamma\sqrt{mV_0}} .$$

The action becomes

$$s(\varepsilon)=\frac1{2\pi}\int_0^{2\pi}\sqrt{2(\varepsilon+\cos\theta)}\,d\theta
=\frac2\pi\sqrt{2(\varepsilon+1)}\;\mathsf E\!\left(\frac{2}{\varepsilon+1}\right).$$

Here $\mathsf E(k^2)=\int_0^{\pi/2}\sqrt{1-k^2\sin^2u}\,du$ is the complete elliptic integral as a function of its parameter $k^2$. The second form follows from $\cos\theta=1-2\sin^2(\theta/2)$ with $u=\theta/2$.

The running state satisfies $s(\varepsilon_*)=\phi$. Equal depth of the two minima then requires

$$\int_1^{\varepsilon_2}\left(\frac{s(\varepsilon_2)}{s(\varepsilon)}-1\right)d\varepsilon=2,\qquad \phi_2=s(\varepsilon_2).$$

The numerical root is $\varepsilon_2=$ 5.659, which gives

$$\boxed{F_2=\phi_2\,\gamma\sqrt{mV_0}}\qquad\text{with}$$

$\phi_2=$ 3.358. For comparison, $F_1$ has the coefficient $4/\pi=$ 1.273. The ratio $F_2/F_1$ is 2.64, independent of $m$, $V_0$, $L$ and $\gamma$.

The order of events in the weak-friction limit is now clear. Between $F_1$ and $F_2$ the running state exists, but the locked state holds the population as $T\to0$. Between $F_2$ and $F_c$ the running state holds it, while the locked state remains a local minimum.

## Numerical illustration: an adsorbate on a vibrating Au electrode

Consider a CF₄ molecule on the Au electrode of a quartz microbalance, modelled as a point particle of mass 88 amu on a one-dimensional cosine potential. The assumed surface parameters are $V_0=$ 10 meV, $L=$ 0.3 nm and $\gamma=$ 10⁹ s⁻¹. The temperature is 20 K. The results below belong to this model.

The well frequency is $\omega_0=$ 2.19 × 10¹² s⁻¹ and the quality factor is $Q=$ 2190. The three forces are

- $F_1=$ 1.95 × 10⁻¹⁴ N,
- $F_2=$ 5.14 × 10⁻¹⁴ N,
- $F_c=$ 3.36 × 10⁻¹¹ N.

Two steady lateral forces are prescribed, one on each side of $F_2$. The mean running velocity is $L/\tau(E_*)=L/S'(E_*)$.

| Quantity | Lower force | Upper force |
|---|---|---|
| $F$ (N) | 4 × 10⁻¹⁴ | 6 × 10⁻¹⁴ |
| $E_*/V_0$ | 3.45 | 7.70 |
| Running velocity (m/s) | 271 | 410 |
| $\Delta W$ (meV) | 12.0 | −12.8 |
| $\beta\Delta W$ | 6.96 | −7.41 |
| $P_{\rm run}/P_{\rm lock}$, leading form | 0.0058 | 9900 |

Both forces lie inside the bistable window. The lower one favours the locked state and the upper one favours the running state. The energy exchanged per period at the upper force is $FL=$ 0.065 $k_BT$, which is small compared with $k_BT$, as the energy-diffusion description requires.

**The electrode vibration.** Let the electrode oscillate with amplitude $a=$ 10 nm and frequency $\nu=$ 5 × 10⁶ s⁻¹. In the frame of the electrode the molecule feels an inertial force of amplitude

$$F_{\rm in}=m\,(2\pi\nu)^2a,$$

which equals 1.44 × 10⁻¹⁸ N, or 7.4 × 10⁻⁵ of $F_1$. The ratio of the drive's angular frequency to the energy relaxation rate is $2\pi\nu/\gamma=$ 0.031, so the force is treated as quasi-static.

Added to the lower steady force, the peak inertial force changes $\beta\Delta W$ by

$$-\frac{\beta L F_{\rm in}}{\gamma}\int_{E_b}^{E_*}\frac{dE}{S(E)},$$

which has the magnitude 6.8 × 10⁻⁴. To reach $F_1$ by vibration alone in this quasi-static model, the amplitude would have to be $F_1/[m(2\pi\nu)^2]=$ 0.135 mm. In this example the steady force therefore selects the state, and the vibration is a weak modulation of it.